# Liouville Space by Column Stacking: Transition Frequencies and Line Amplitudes: verification in Python

```python
"""Liouville space by column stacking.
Result under test: vec(A X B) = (B^T kron A) vec X; the commutation
superoperator L = 1 kron H - H^T kron 1 has eigenvalues E_j - E_k and
eigenoperators |j><k|; the signal Tr(D^+ rho(t)) is the sum of
<<D|jk>> <<jk|rho(0)>> exp(-i (E_j - E_k) t).
H: Hamiltonian in rad/s; E_j, |j>: its eigenvalues and eigenvectors;
rho: density operator (deviation part); D: detector, here I_minus;
<<A|B>> = Tr(A^+ B); nu1, nu2: offsets in Hz; J: coupling in Hz.
"""
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.integrate import solve_ivp

TWO_PI = 2 * np.pi


def vec(matrix):
    return np.asarray(matrix).reshape(-1, order="F")


def commutator(a, b):
    return a @ b - b @ a


def superoperator_from_definition(h):
    """Apply [h, .] to every unit matrix and stack the results."""
    d = len(h)
    columns = []
    for b in range(d):
        for a in range(d):
            unit = np.zeros((d, d))
            unit[a, b] = 1.0
            columns.append(vec(commutator(h, unit)))
    return np.array(columns).T


def superoperator_from_kron(h):
    one = np.eye(len(h))
    return np.kron(one, h) - np.kron(h.T, one)


# ---- the vec identity: symbolic, rectangular, then a small integer case
A_s = sp.Matrix(2, 3, sp.symbols("a0:6"))
X_s = sp.Matrix(3, 2, sp.symbols("x0:6"))
B_s = sp.Matrix(2, 3, sp.symbols("b0:6"))


def vec_symbolic(m):
    return sp.Matrix([m[i, j] for j in range(m.cols) for i in range(m.rows)])


difference = (vec_symbolic(A_s * X_s * B_s)
              - sp.Matrix(sp.kronecker_product(B_s.T, A_s)) * vec_symbolic(X_s))
assert all(sp.expand(entry) == 0 for entry in difference)

rng = np.random.default_rng(7)


def random_complex(rows, cols):
    return rng.normal(size=(rows, cols)) + 1j * rng.normal(size=(rows, cols))


A_r, X_r, B_r = random_complex(3, 4), random_complex(4, 2), random_complex(2, 5)
product = A_r @ X_r @ B_r
assert np.allclose(vec(product), np.kron(B_r.T, A_r) @ vec(X_r))
assert not np.allclose(vec(product), np.kron(B_r.conj().T, A_r) @ vec(X_r))
assert np.allclose(product.ravel(), np.kron(A_r, B_r.T) @ X_r.ravel())
Y_r = random_complex(4, 2)
assert np.isclose(np.trace(X_r.conj().T @ Y_r), np.vdot(vec(X_r), vec(Y_r)))

A_i = np.array([[1, 2], [0, 1]])
X_i = np.array([[1, 0], [3, 2]])
B_i = np.array([[0, 1], [2, 3]])
K_i = np.kron(B_i.T, A_i)
assert np.array_equal(vec(A_i @ X_i @ B_i), K_i @ vec(X_i))
print("Integer example (no units): A =", A_i.tolist(),
      " X =", X_i.tolist(), " B =", B_i.tolist())
print("  A X B =", (A_i @ X_i @ B_i).tolist())
print("  B^T kron A =", K_i.tolist())
print("  vec X =", vec(X_i).tolist())
print("  vec(AXB) from matrix product =", vec(A_i @ X_i @ B_i).tolist())
print("  (B^T kron A) vec X           =", (K_i @ vec(X_i)).tolist())

# ---- spin operators, basis order: aa, ab, ba, bb (a = spin up)
sz = np.diag([0.5, -0.5])
s_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
one2 = np.eye(2)
I1z, I2z = np.kron(sz, one2), np.kron(one2, sz)
I1p, I2p = np.kron(s_plus, one2), np.kron(one2, s_plus)
I1m, I2m = I1p.T, I2p.T
Ip, Im = I1p + I2p, I1m + I2m
Ix, I1x = (Ip + Im) / 2, (I1p + I1m) / 2
Iz = I1z + I2z

L_single = superoperator_from_definition(sz)
assert np.allclose(L_single, superoperator_from_kron(sz))
print("One spin 1/2, H = w Iz: diagonal of L in units of w =",
      np.diag(L_single).tolist())

# ---- general complex H: matrix, spectrum, eigenoperators, propagator
G = random_complex(4, 4)
H_gen = (G + G.conj().T) / 2
L_gen = superoperator_from_definition(H_gen)
assert np.allclose(L_gen, superoperator_from_kron(H_gen))
assert np.allclose(L_gen, L_gen.conj().T)
E_gen, V_gen = np.linalg.eigh(H_gen)
gaps = np.sort((E_gen[:, None] - E_gen[None, :]).ravel())
assert np.allclose(np.linalg.eigvalsh(L_gen), gaps, atol=1e-10)
L_no_transpose = np.kron(np.eye(4), H_gen) - np.kron(H_gen, np.eye(4))
assert np.allclose(np.linalg.eigvalsh(L_no_transpose), gaps, atol=1e-10)
assert np.abs(L_no_transpose - L_gen).max() > 0.1
U_gen = expm(-1j * H_gen * 0.8)
assert np.allclose(expm(-1j * L_gen * 0.8), np.kron(U_gen.conj(), U_gen))

# signal from the equation of motion against the sum over eigenoperators
times = np.linspace(0, 3, 31)


def equation_of_motion(t, y):
    return vec(-1j * commutator(H_gen, y.reshape(4, 4, order="F")))


solution = solve_ivp(equation_of_motion, (0, 3), vec(Ix).astype(complex),
                     method="DOP853", t_eval=times, rtol=1e-10, atol=1e-12)
signal_ode = np.array([np.trace(Ip @ y.reshape(4, 4, order="F"))
                       for y in solution.y.T])
signal_modes = np.zeros(len(times), complex)
signal_shortcut = np.zeros(len(times), complex)
for j in range(4):
    for k in range(4):
        mode = np.kron(V_gen[:, k].conj(), V_gen[:, j])
        gap = E_gen[j] - E_gen[k]
        assert np.allclose(L_gen @ mode, gap * mode)
        detect, prepare = np.vdot(vec(Im), mode), np.vdot(mode, vec(Ix))
        signal_modes += detect * prepare * np.exp(-1j * gap * times)
        signal_shortcut += abs(detect)**2 / 2 * np.exp(-1j * gap * times)
error_modes = np.abs(signal_modes - signal_ode).max()
error_shortcut = np.abs(signal_shortcut - signal_ode).max()
assert error_modes < 1e-7
assert error_shortcut > 1e-2
print("Random complex H, not conserving Iz (signal at t = 0 is 2):")
print(f"  largest error below 1e-7 with overlap product: {error_modes < 1e-7}")
print(f"  largest error of half-squared-overlap rule: {error_shortcut:.3f}")


# ---- two coupled spins
def two_spin_hamiltonian(nu1, nu2, J):
    scalar = I1z @ I2z + (I1p @ I2m + I1m @ I2p) / 2
    return TWO_PI * (nu1 * I1z + nu2 * I2z + J * scalar)


def closed_form_lines(nu1, nu2, J):
    """Rows: frequency / Hz, amplitude for Ix, amplitude for I1x."""
    mean, delta = (nu1 + nu2) / 2, nu1 - nu2
    C = np.hypot(delta, J)
    theta = np.arctan2(J, delta) / 2
    c, s = np.cos(theta), np.sin(theta)
    rows = [(mean + J/2 - C/2, (1 + J/C) / 2, s * (c + s) / 2),
            (mean + J/2 + C/2, (1 - J/C) / 2, c * (c - s) / 2),
            (mean - J/2 + C/2, (1 + J/C) / 2, c * (c + s) / 2),
            (mean - J/2 - C/2, (1 - J/C) / 2, -s * (c - s) / 2)]
    return np.array(sorted(rows))


def lines_from_superoperator(h):
    """Diagonalize L itself; keep eigenoperators seen by the detector."""
    values, vectors = np.linalg.eigh(superoperator_from_definition(h))
    rows = []
    for value, v in zip(values, vectors.T):
        detect = np.vdot(vec(Im), v)
        if abs(detect) > 1e-6:
            rows.append((-value / TWO_PI,
                         (detect * np.vdot(v, vec(Ix))).real,
                         (detect * np.vdot(v, vec(I1x))).real))
    return np.array(sorted(rows))


def fourier_amplitudes(h, rho0, points=256):
    """Propagate rho for 1 s in Hilbert space; bin k is k Hz."""
    step = expm(-1j * h / points)
    rho, signal = rho0.astype(complex), []
    for _ in range(points):
        signal.append(np.trace(Ip @ rho))
        rho = step @ rho @ step.conj().T
    return np.fft.fft(signal) / points


nu1, nu2, J = 62.0, 38.0, 7.0
H = two_spin_hamiltonian(nu1, nu2, J)
assert np.allclose(commutator(H, Iz), 0)
for parameters in [(nu1, nu2, J), (-10.0, -57.0, 130.0)]:
    found = lines_from_superoperator(two_spin_hamiltonian(*parameters))
    assert found.shape == (4, 3)
    assert np.allclose(found, closed_form_lines(*parameters), atol=1e-9)

E, V = np.linalg.eigh(H)
for n in range(4):
    V[:, n] *= np.sign(V[np.argmax(np.abs(V[:, n])), n])
names = ["bb", "minus", "plus", "aa"]
C = np.hypot(nu1 - nu2, J)
theta = np.arctan2(J, nu1 - nu2) / 2
assert np.allclose(V[:, 2], [0, np.cos(theta), np.sin(theta), 0])
assert np.allclose(V[:, 1], [0, -np.sin(theta), np.cos(theta), 0])
print(f"Two spins: nu1 = {nu1:.1f} Hz, nu2 = {nu2:.1f} Hz, J = {J:.1f} Hz")
print(f"  C = sqrt((nu1-nu2)^2 + J^2) = {C:.3f} Hz, J/C = {J/C:.4f}")
print(f"  cos(theta) = {np.cos(theta):.5f}, sin(theta) = {np.sin(theta):.5f}")
for n in range(4):
    print(f"  energy/h of state {names[n]:5s} = {E[n]/TWO_PI:8.3f} Hz")

spectrum_L = np.linalg.eigvalsh(superoperator_from_definition(H)) / TWO_PI
assert np.allclose(spectrum_L, np.sort((E[:, None] - E).ravel()) / TWO_PI)
zeros = int(np.sum(np.abs(spectrum_L) < 1e-8))
positive = spectrum_L[spectrum_L > 1e-8]
assert np.allclose(np.sort(-spectrum_L), spectrum_L)
print(f"  eigenvalues of L: {len(spectrum_L)} in all, {zeros} of them zero")
print("  positive eigenvalues/2pi in Hz (each also with minus sign):",
      ", ".join(f"{x:.3f}" for x in positive))

fft_x, fft_1x = fourier_amplitudes(H, Ix), fourier_amplitudes(H, I1x)
lines = []
for j in range(4):
    for k in range(4):
        mode = np.kron(V[:, k], V[:, j])
        detect = np.vdot(vec(Im), mode)
        if abs(detect) > 1e-9:
            lines.append(((E[k] - E[j]) / TWO_PI, j, k, detect,
                          np.vdot(mode, vec(Ix)), np.vdot(mode, vec(I1x))))
lines.sort()
assert len(lines) == 4
print("  Lines, eigenoperator |j><k|; overlaps and amplitudes have no unit")
rest_x, rest_1x = fft_x.copy(), fft_1x.copy()
for nu, j, k, detect, prep_x, prep_1x in lines:
    amp_x, amp_1x = detect * prep_x, detect * prep_1x
    position = int(round(nu))
    assert abs(nu - position) < 1e-9
    assert abs(fft_x[position] - amp_x) < 1e-9
    assert abs(fft_1x[position] - amp_1x) < 1e-9
    assert np.isclose(amp_x, detect**2 / 2)
    rest_x[position] = rest_1x[position] = 0
    print(f"  {nu:.3f} Hz = {TWO_PI*nu:.2f} rad/s, |{names[j]}><{names[k]}|")
    print(f"    <<I-|jk>> = {detect:.5f}, <<jk|Ix>> = {prep_x:.5f},"
          f" <<jk|I1x>> = {prep_1x:.5f}")
    print(f"    amplitude from Ix = {amp_x:.4f}, from I1x = {amp_1x:.4f};"
          f" Fourier: {fft_x[position].real:.4f},"
          f" {fft_1x[position].real:.4f}")
assert np.abs(rest_x).max() < 1e-9 and np.abs(rest_1x).max() < 1e-9
sum_x = sum(row[3] * row[4] for row in lines)
sum_1x = sum(row[3] * row[5] for row in lines)
assert np.isclose(sum_x, np.trace(Ip @ Ix))
assert np.isclose(sum_1x, np.trace(Ip @ I1x))
print(f"  sum of amplitudes: from Ix {sum_x:.4f}, from I1x {sum_1x:.4f}")
print(f"  traces: Tr(I+ Ix) = {np.trace(Ip @ Ix):.4f},"
      f" Tr(I+ I1x) = {np.trace(Ip @ I1x):.4f}")

# ---- degenerate frequencies: J = 0, two eigenoperators share one line
H0 = two_spin_hamiltonian(nu1, nu2, 0.0)
basis = np.eye(4)
P = np.outer(basis[1], basis[0])   # |ab><aa|
Q = np.outer(basis[3], basis[2])   # |bb><ba|
choices = {"|ab><aa| and |bb><ba|": (P, Q),
           "their sum and difference over sqrt 2":
           ((P + Q) / np.sqrt(2), (P - Q) / np.sqrt(2))}
line_amplitude = fourier_amplitudes(H0, Ix)[int(nu2)].real
print(f"J = 0: line at {nu2:.1f} Hz, initial state Ix")
shares = []
for label, operators in choices.items():
    parts = []
    for operator in operators:
        assert np.allclose(commutator(H0, operator), -TWO_PI * nu2 * operator)
        parts.append(np.vdot(vec(Im), vec(operator))
                     * np.vdot(vec(operator), vec(Ix)))
    assert np.isclose(sum(parts), line_amplitude)
    shares.append(parts)
    print(f"  {label}: amplitudes {parts[0]:.4f}, {abs(parts[1]):.4f}")
assert not np.allclose(shares[0], shares[1])
print(f"  amplitude of the line from the Fourier transform:"
      f" {line_amplitude:.4f}")

print("finished without a failed check")
```

It prints:

```
Integer example (no units): A = [[1, 2], [0, 1]]  X = [[1, 0], [3, 2]]  B = [[0, 1], [2, 3]]
  A X B = [[8, 19], [4, 9]]
  B^T kron A = [[0, 0, 2, 4], [0, 0, 0, 2], [1, 2, 3, 6], [0, 1, 0, 3]]
  vec X = [1, 3, 0, 2]
  vec(AXB) from matrix product = [8, 4, 19, 9]
  (B^T kron A) vec X           = [8, 4, 19, 9]
One spin 1/2, H = w Iz: diagonal of L in units of w = [0.0, -1.0, 1.0, 0.0]
Random complex H, not conserving Iz (signal at t = 0 is 2):
  largest error below 1e-7 with overlap product: True
  largest error of half-squared-overlap rule: 0.964
Two spins: nu1 = 62.0 Hz, nu2 = 38.0 Hz, J = 7.0 Hz
  C = sqrt((nu1-nu2)^2 + J^2) = 25.000 Hz, J/C = 0.2800
  cos(theta) = 0.98995, sin(theta) = 0.14142
  energy/h of state bb    =  -48.250 Hz
  energy/h of state minus =  -14.250 Hz
  energy/h of state plus  =   10.750 Hz
  energy/h of state aa    =   51.750 Hz
  eigenvalues of L: 16 in all, 4 of them zero
  positive eigenvalues/2pi in Hz (each also with minus sign): 25.000, 34.000, 41.000, 59.000, 66.000, 100.000
  Lines, eigenoperator |j><k|; overlaps and amplitudes have no unit
  34.000 Hz = 213.63 rad/s, |bb><minus|
    <<I-|jk>> = 0.84853, <<jk|Ix>> = 0.42426, <<jk|I1x>> = -0.07071
    amplitude from Ix = 0.3600, from I1x = -0.0600; Fourier: 0.3600, -0.0600
  41.000 Hz = 257.61 rad/s, |plus><aa|
    <<I-|jk>> = 1.13137, <<jk|Ix>> = 0.56569, <<jk|I1x>> = 0.07071
    amplitude from Ix = 0.6400, from I1x = 0.0800; Fourier: 0.6400, 0.0800
  59.000 Hz = 370.71 rad/s, |bb><plus|
    <<I-|jk>> = 1.13137, <<jk|Ix>> = 0.56569, <<jk|I1x>> = 0.49497
    amplitude from Ix = 0.6400, from I1x = 0.5600; Fourier: 0.6400, 0.5600
  66.000 Hz = 414.69 rad/s, |minus><aa|
    <<I-|jk>> = 0.84853, <<jk|Ix>> = 0.42426, <<jk|I1x>> = 0.49497
    amplitude from Ix = 0.3600, from I1x = 0.4200; Fourier: 0.3600, 0.4200
  sum of amplitudes: from Ix 2.0000, from I1x 1.0000
  traces: Tr(I+ Ix) = 2.0000, Tr(I+ I1x) = 1.0000
J = 0: line at 38.0 Hz, initial state Ix
  |ab><aa| and |bb><ba|: amplitudes 0.5000, 0.5000
  their sum and difference over sqrt 2: amplitudes 1.0000, 0.0000
  amplitude of the line from the Fourier transform: 1.0000
finished without a failed check
```
